\section*{Amplitude-squeezed light from a laser with a regular pump current}

\section{The decision and the statement}

Whoever computes the noise floor of an optical link or sensor must decide what intensity noise to enter for the laser. Entering the shot noise of the photocurrent treats the detected photons as a Poisson stream. If the laser runs from a high-impedance source, far above threshold, and most of its light is collected, this entry can be too high by several decibels. The result below says when a lower value may be used, and what it is.

\paragraph{Conventions.} Spectral densities are two-sided, so a Poisson stream of rate $R$ has density $R$. The Fano factor $F$ of a stream is its density at zero frequency divided by its mean rate; for long counting times it equals the variance of the count over its mean. Poisson noise is $F=1$. Primes denote derivatives with respect to the carrier number $N$.

\paragraph{Model.} Electrons are supplied at mean rate $J$ with Fano factor $F_J$. Each reaches the active region with probability $\eta_i$, which gives the pump rate $P=\eta_iJ$. Carriers are lost without emission into the mode at a rate $L(N)$ with Poisson noise. The laser mode holds $S$ photons. Stimulated emission has rate $gNS$, absorption $gN_0S$, and photons leave the mode at rate $\kappa S$, a fraction $\eta_c$ of them being detected. Spontaneous emission into the mode and gain compression are dropped here and sized in the example. Fluctuations are linearized, and all efficiencies are constant. With $N_{\rm th}$ and $P_{\rm th}=L(N_{\rm th})$ the threshold values, define
\begin{equation}
r=\frac{P}{P_{\rm th}},\qquad n_{\rm sp}=\frac{N_{\rm th}}{N_{\rm th}-N_0},\qquad m=\frac{N_{\rm th}L'(N_{\rm th})}{P_{\rm th}} .
\end{equation}

\paragraph{Theorem.} For $r>1$ and a noiseless supply, $F_J=0$, the photocount has
\begin{equation}
F=1-\eta_c\,\frac{\eta_i r-2}{r-1}+\frac{2\eta_c m^2}{n_{\rm sp}(r-1)^2}. \label{main}
\end{equation}
The total quantum efficiency, detected photons per supplied electron, is $\eta_T=\eta_c\eta_i(r-1)/r$. As $r\to\infty$ with the other parameters fixed, $F$ and $1-\eta_T$ both tend to $1-\eta_c\eta_i<1$, and the detected light is amplitude-squeezed.

The equality $F=1-\eta_T$ thus holds in the limit, not at every pump rate. Close to threshold a noiseless supply does not even give $F<1$.

\section{Two lemmas on quantum noise}

\paragraph{Lemma 1 (noise of the photon streams).} To first order in the fluctuations, the detected and the lost photons carry independent noises $f_c$ and $f_l$ with densities $\eta_c\kappa S$ and $(1-\eta_c)\kappa S$. Each enters $dS/dt$ with a minus sign and its own stream with a plus sign.

\emph{Proof.} Let the mode $a$ couple at rate $\kappa_o$ to an outside field whose input $b_{\rm in}$ is vacuum. This coupling contributes $-\tfrac12\kappa_o a+\sqrt{\kappa_o}\,b_{\rm in}$ to $\dot a$, and the output is $b_{\rm out}=\sqrt{\kappa_o}\,a-b_{\rm in}$. Hence
\begin{align}
\left.\frac{d(a^\dagger a)}{dt}\right|_o&=-\kappa_o a^\dagger a+\sqrt{\kappa_o}\,(a^\dagger b_{\rm in}+b_{\rm in}^\dagger a),\\
b_{\rm out}^\dagger b_{\rm out}&=\kappa_o a^\dagger a-\sqrt{\kappa_o}\,(a^\dagger b_{\rm in}+b_{\rm in}^\dagger a)+b_{\rm in}^\dagger b_{\rm in}.
\end{align}
For a bright mode, replace $a$ in the noise terms by $\sqrt S$, measuring phases from the instantaneous phase of the field, and drop the last term, which is of second order. Both lines then contain $f_o=-\sqrt{\kappa_oS}\,(b_{\rm in}+b_{\rm in}^\dagger)$: the output as $+f_o$, the photon number as $-f_o$. Since $\langle b_{\rm in}(t)b_{\rm in}^\dagger(t')\rangle=\delta(t-t')$, its density is $\kappa_oS$. Internal loss is another such coupling, with its own independent vacuum.

A detector of efficiency $\eta_d$ mixes in a further vacuum $v$. With $w=\sqrt{\eta_d(1-\eta_d)\kappa_oS}\,(v+v^\dagger)$, the detected noise is $f_c=\eta_df_o+w$ and the missed noise is $(1-\eta_d)f_o-w$. The density of $f_c$ is $[\eta_d^2+\eta_d(1-\eta_d)]\kappa_oS=\eta_d\kappa_oS$. In the same way the missed noise has density $(1-\eta_d)\kappa_oS$. Their cross density is $[\eta_d(1-\eta_d)-\eta_d(1-\eta_d)]\kappa_oS=0$. Setting $\eta_c=\eta_d\kappa_o/\kappa$ and adding the missed noise to that of internal loss gives the lemma. $\square$

The gain medium acts likewise. Emission at rate $gN$ and absorption at rate $gN_0$ per photon add $\sqrt{gN}\,c^\dagger+\sqrt{gN_0}\,d$ to $\dot a$, with independent vacuum inputs $c$ and $d$. The photon number receives a noise $f_{\rm st}$ of density $g(N+N_0)S$. Each photon gained costs one carrier, so $f_{\rm st}$ enters $dN/dt$ with the opposite sign.

\paragraph{Lemma 2 (Fano factor and squeezing).} For a bright detected field, $F$ equals the noise of the amplitude quadrature divided by its vacuum value, to leading order in the inverse photon number.

\emph{Proof.} Write the field as $\beta+\delta b$ with $\beta$ real. Its flux is $\beta^2+\beta(\delta b+\delta b^\dagger)$ to first order. The quadrature $\delta b+\delta b^\dagger$ has density 1 in vacuum and $V$ in general, so the flux noise is $\beta^2V$, and division by the mean $\beta^2$ leaves $F=V$. $\square$

A displaced squeezed state with a mean of 64.3 photons, computed in a number basis, has Fano factor 0.377 and relative quadrature variance 0.368. The difference is of the expected order of one over the photon number. The phase of a laser diffuses, so the squeezed quadrature is the one along the instantaneous mean field; direct detection measures it without a phase reference.

\section{Proof of the theorem}

\paragraph{Steady state.} The balances are
\begin{align}
\frac{dN}{dt}&=P-L(N)-g(N-N_0)S+\text{noise},\\
\frac{dS}{dt}&=g(N-N_0)S-\kappa S+\text{noise}.
\end{align}
For $S>0$ the second requires $g(N-N_0)=\kappa$. This clamps $N$ at $N_{\rm th}$ and the leak at $P_{\rm th}$, and the first then gives
\begin{equation}
Q\equiv\kappa S=P-P_{\rm th}=P_{\rm th}(r-1). \label{Q}
\end{equation}
The detected rate is $\Phi=\eta_cQ$; division by $J=P/\eta_i$ gives the stated $\eta_T$. From the definition of $n_{\rm sp}$, $gN_{\rm th}=n_{\rm sp}\kappa$ and $gN_0=(n_{\rm sp}-1)\kappa$, so $f_{\rm st}$ has density $(2n_{\rm sp}-1)Q$.

\paragraph{Fluctuations.} At zero frequency the time derivatives vanish. Linearizing, with $f_L$ the leak noise of density $P_{\rm th}$,
\begin{align}
0&=\delta P-f_L-L'\delta N-gS\,\delta N-\kappa\,\delta S-f_{\rm st},\label{nfl}\\
0&=gS\,\delta N+\kappa\,\delta S+f_{\rm st}-\kappa\,\delta S-f_c-f_l.\label{sfl}
\end{align}
In \eqref{sfl} the terms in $\delta S$ cancel because gain equals loss, so
\begin{equation}
gS\,\delta N=f_c+f_l-f_{\rm st}. \label{dn}
\end{equation}
The response of the leak is $L'\delta N=\alpha(f_c+f_l-f_{\rm st})$ with
\begin{equation}
\alpha=\frac{L'}{gS}=\frac{mP_{\rm th}}{N_{\rm th}}\,\frac{N_{\rm th}-N_0}{P_{\rm th}(r-1)}=\frac{m}{n_{\rm sp}(r-1)},
\end{equation}
where $gS=Q/(N_{\rm th}-N_0)$ was used. Adding \eqref{nfl} and \eqref{sfl} removes the stimulated terms:
\begin{equation}
\kappa\,\delta S=\delta P-f_L-L'\delta N-f_c-f_l.
\end{equation}
By Lemma 1 the detected flux fluctuates by $\delta\Phi=\eta_c\kappa\,\delta S+f_c$, that is,
\begin{align}
\delta\Phi={}&[1-\eta_c(1+\alpha)]f_c-\eta_c(1+\alpha)f_l\nonumber\\
&+\eta_c(\delta P-f_L+\alpha f_{\rm st}). \label{dphi}
\end{align}

\paragraph{Sum of densities.} The five noises are independent. The first two terms contribute, in units of $Q$,
\begin{align}
&\eta_c[1-\eta_c(1+\alpha)]^2+(1-\eta_c)\eta_c^2(1+\alpha)^2\nonumber\\
&\quad=\eta_c-2\eta_c^2(1+\alpha)+\eta_c^2(1+\alpha)^2
=\eta_c+\eta_c^2(\alpha^2-1).
\end{align}
If $F_P$ is the Fano factor of the pump, the others contribute $\eta_c^2[(F_PP+P_{\rm th})/Q+\alpha^2(2n_{\rm sp}-1)]$. Adding, dividing by $\eta_c$ and using \eqref{Q},
\begin{equation}
F=1-\eta_c+\eta_c\left[\frac{F_Pr+1}{r-1}+2n_{\rm sp}\alpha^2\right]. \label{general}
\end{equation}

\paragraph{Injection.} Of $n$ supplied electrons, a random selection reaches the active region, with mean $\eta_i\langle n\rangle$ and variance $\eta_i(1-\eta_i)\langle n\rangle+\eta_i^2\,\mathrm{Var}\,n$. The ratio is
\begin{equation}
F_P=1-\eta_i+\eta_iF_J. \label{inj}
\end{equation}
For $F_J=0$ the terms of \eqref{general} without $\alpha$ become
\begin{equation}
1-\eta_c\,\frac{(r-1)-(1-\eta_i)r-1}{r-1}=1-\eta_c\,\frac{\eta_ir-2}{r-1},
\end{equation}
and $2n_{\rm sp}\alpha^2=2m^2/[n_{\rm sp}(r-1)^2]$. This is \eqref{main}; the limits follow at once, and Lemma 2 identifies $F<1$ with amplitude squeezing. $\square$

\paragraph{Stochastic test.} The nonlinear balances, with spontaneous emission into the mode restored, were simulated with random integer events for $N_{\rm th}=3000$, $\eta_c=0.8$ and $n_{\rm sp}=1.5$. Photons were counted over 300 photon lifetimes in 6000 runs, with a statistical error of about 2\,\%; the finite counting time and the time step of half a photon lifetime together raise $F$ slightly, by nearly 3\,\% in the first case below (about half from each cause) and by less than 1\,\% in the others. For $r=21$, $\eta_i=1$, $m=1$ and a regular supply, the simulation gives $F=0.250$ and the formula 0.243. For $r=3$ and $m=2$ they give 1.645 and 1.667: a perfectly regular pump, yet noise above the Poisson level. With $r=6$, $m=1$ and $\eta_i=0.8$ the pair is 0.604 and 0.595, which supports \eqref{inj}.

\section{Remarks on the limits}

\paragraph{Distance from one minus the efficiency.} Subtracting $1-\eta_T$ from \eqref{main} leaves $\eta_c$ times
\begin{align}
&\frac{\eta_i(r-1)}{r}-\frac{\eta_ir-2}{r-1}+\frac{2m^2}{n_{\rm sp}(r-1)^2}\nonumber\\
&\quad=\frac{2r(1-\eta_i)+\eta_i}{r(r-1)}+\frac{2m^2}{n_{\rm sp}(r-1)^2}, \label{gap}
\end{align}
because $\eta_i(r-1)^2-\eta_ir^2+2r=2r(1-\eta_i)+\eta_i$. The distance is positive, so in this model $1-\eta_T$ is a lower bound. It falls as $1/r^2$ for $\eta_i=1$, and otherwise as $2\eta_c(1-\eta_i)/r$.

The part that falls as $1/r$ is due to clamping. If every electron independently had the chance $\eta_T$ of yielding a detected photon, a regular supply would give $F=1-\eta_T$ at once. In the laser the mean leak stays at $P_{\rm th}$ when the pump changes slowly, so the light takes up the whole change: $d\Phi/dP=\eta_c$, more than the average yield $\Phi/P=\eta_c(r-1)/r$. Pump noise created by random injection is therefore passed on at the larger, slope efficiency. What remains for $\eta_i=1$ is noise of the leak: its Poisson noise, of density $P_{\rm th}$, exceeds the partition noise $P_{\rm th}(1-1/r)$ of independent electrons, and its response to the carrier fluctuations gives the last term of \eqref{gap}.

\paragraph{Onset of squeezing.} Setting $F=1$ in \eqref{main} gives
\begin{equation}
(\eta_ir-2)(r-1)=\frac{2m^2}{n_{\rm sp}}. \label{onset}
\end{equation}
Squeezing requires $r$ above the larger root, whatever the collection efficiency. Collection sets the depth, not the onset.

\paragraph{Second case: a Poisson pump.} For $F_P=1$, \eqref{general} becomes
\begin{equation}
F=1+\eta_c\left[\frac{2}{r-1}+\frac{2m^2}{n_{\rm sp}(r-1)^2}\right],
\end{equation}
which approaches 1 from above. Pumping harder then yields shot-noise-limited light and no squeezing. The simulation with $r=6$, $\eta_i=1$, $m=1$ gives 1.400, the formula 1.363.

\paragraph{Finite frequency.} At angular frequency $\omega$ the carrier balance acquires $i\omega\,\delta N$ beside $L'\delta N$, so $\alpha$ becomes $\alpha+i\omega/(gS)$. The sum of densities goes through with $\alpha^2$ replaced by $|\alpha+i\omega/(gS)|^2$. The term $i\omega\,\delta S$ may be dropped if $gS\ll\kappa$ and $\omega$ is well below both $\kappa$ and the relaxation frequency $\omega_r=\sqrt{gS\kappa}$. Then
\begin{equation}
F(\omega)\simeq F(0)+2\eta_cn_{\rm sp}\left(\frac{\omega}{gS}\right)^2. \label{freq}
\end{equation}
The scale is $gS=\omega_r^2/\kappa$, which is lower than $\omega_r$. Being below the relaxation frequency is not enough for squeezing.

\section{A quantum-well laser at 1310 nm}

Take an edge-emitting InP laser with rough parameters: threshold 2 mA, drive 40 mA, $\eta_i=0.9$, $n_{\rm sp}=1.5$, $m=2$, carrier lifetime 1 ns, mirror loss 45 cm$^{-1}$, internal loss 5 cm$^{-1}$ and group index 3.7. The rear facet is taken as fully reflecting, so that all mirror loss leaves through the front. The front mirror takes $45/50=0.90$ of the photons, and 0.9 of these are detected, so $\eta_c=0.81$. With $r=20$,
\begin{align}
\eta_T&=0.81\times0.9\times\tfrac{19}{20}=0.693,\\
F&=1-0.81\times\frac{16}{19}+\frac{2\times0.81\times4}{1.5\times361}\nonumber\\
&=1-0.682+0.012=0.330.
\end{align}
The photocurrent of 27.7 mA carries noise 4.8 dB below its shot noise. The bound $1-\eta_T$ is 0.307, and the large-$r$ limit is 0.271. By \eqref{onset}, squeezing begins at $r=4.12$, or 8.2 mA. With all else fixed, $F$ is 1.80 at $r=3$, 0.76 at $r=5$ and 0.42 at $r=10$.

\paragraph{Gain slope.} These values assume a gain linear in $N$, which is only a rough model of a quantum well. For a net gain $G(N)$ per photon of another shape, let $b=d\ln G/d\ln N$ at threshold; the linear gain has $b=n_{\rm sp}$. Then $\alpha=m/[b(r-1)]$, and the last term of \eqref{main} becomes $2\eta_cn_{\rm sp}m^2/[b^2(r-1)^2]$. With $n_{\rm sp}=1.5$ kept, $b=0.91$ gives $F=0.350$ and an onset at $r=5.7$, while $b=2.97$ gives 0.321 and 3.0. Far above threshold the slope matters little; near the onset it matters much.

\paragraph{Is the supply quiet?} A resistor $R$ at temperature $T$ has current noise $2k_BT/R$, so $F_J=2k_BT/(eIR)$. For 100 ohm at 300 K this is 0.013 and raises $F$ to 0.340. The junction also acts back on the supply. A rise $\delta N$ raises its voltage by about $(2k_BT/e)\,\delta N/N$ and so lowers the current through the resistor. This works like a steeper leak: $m$ grows by $2k_BT/(eRI_{\rm th})=0.26$, with $I_{\rm th}$ the threshold current, and $F$ rises by 0.003. This estimate assumes non-degenerate carriers, which a lasing well does not have, since gain puts at least one quasi-Fermi level inside its band. For two-dimensional bands at a sheet density near $10^{12}$ cm$^{-2}$, which gives $n_{\rm sp}=1.5$ at the band edge, the voltage is 1.7 to 1.9 times steeper and the rise is about 0.006; at $2\times10^{12}$ cm$^{-2}$ it is about 0.01.

\paragraph{Smaller corrections.} Spontaneous emission into the mode leaves $F$ at 0.330, since the mode holds $5.3\times10^5$ photons. Gain compression of 2.6\,\% gives 0.332. With a series resistance of 4 ohm, self-heating by 15 mW through 50 K/W warms the device by 0.8 K; for a threshold growing as $\exp(T/60\,\mathrm K)$ this gives 0.331. A short laser can have a higher thermal resistance; 185 K/W would give 2.8 K and 0.333. Each effect was taken alone. Compression, the larger warming, the resistor noise and the reaction of the junction on the supply together give about 0.35.

\paragraph{Bandwidth.} With compression included, $F$ is 0.333 at 0.1 GHz and 0.450 at 1 GHz, and squeezing ends at 2.35 GHz, far below the relaxation frequency of 17.1 GHz. Equation \eqref{freq} explains this: $gS=(2\pi\times17.1\,\mathrm{GHz})^2/(4.05\times10^{11}\,\mathrm s^{-1})=2.85\times10^{10}\,\mathrm s^{-1}$, so at 1 GHz the added noise is $2\times0.81\times1.5\times(0.220)^2=0.12$. These figures again hold for the linear gain. Another slope multiplies the scale $gS$ by $b/n_{\rm sp}$, and for the two values of $b$ above squeezing ends near 1.4 and 4.7 GHz. In the linear case a junction capacitance of 5 pF lowers the end by nearly a fifth for the degenerate carriers of a well near $10^{12}$ cm$^{-2}$, and by about a quarter at $2\times10^{12}$ cm$^{-2}$; the non-degenerate voltage slope would give only a tenth.

\paragraph{A weak side mode.} Let a second mode have 2\,\% less gain, $d=0.02$. It holds $M=73.5$ photons, 38.6 dB below the main mode. Being below threshold, it amplifies spontaneous emission into a Gaussian field, whose intensity noise beyond shot noise has variance $M^2$ and decay rate $\gamma$, hence density $2M^2/\gamma$. The balance of spontaneous emission and net loss gives $\gamma M\simeq n_{\rm sp}\kappa(1-d)$. Relative to the main mode's shot noise the excess is
\begin{equation}
\frac{(\eta_c\kappa)^2\,2M^2/\gamma}{\eta_c\kappa S}=\frac{2\eta_cM^3}{n_{\rm sp}(1-d)S}=0.83.
\end{equation}
The carrier balance regulates the sum of the two modes, so the main mode carries the opposite fluctuation. A linear-noise calculation with both modes gives $F=0.330$ when both are detected with equal efficiency, and 1.16 when the main mode alone is detected. A filter that removes about one photon in seven thousand thus destroys the squeezing at low frequency. The excess falls off above $\gamma/2\pi\simeq\kappa d/2\pi=1.3$ GHz; at 1 GHz the main mode alone has $F\approx0.96$, barely below shot noise.

\paragraph{Beside real devices.} The example is a favourable one: its total efficiency near 0.7 requires that most of the light be collected. If coupling losses lower it to $\eta_T=0.2$, the bound gives $F>0.8$, less than 1 dB of squeezing. A smaller pump ratio also costs squeezing; here $r=5$ alone moves $F$ from 0.33 to 0.76. Unequal collection of the modes can do as much harm: in this example, losing the side mode treated above raises $F$ by 0.83. Technical $1/f$ noise of the current source and the laser is left out and sets a lower limit to the useful frequencies. The shot-noise entry may be replaced by \eqref{main}, with its last term adapted to the gain slope of the device, when the light grows linearly with current from threshold to the operating point, as the constant efficiencies of the model require, the supply is quiet at the frequency of interest, the pump lies well above the onset, that frequency lies above the $1/f$ noise of the laser and well below $(b/n_{\rm sp})\,gS/2\pi$, the light of all modes is collected equally, no light is reflected back into the laser, and no reflections or dispersion on the way to the detector turn phase noise into intensity noise. The last condition is strict: for a linewidth of 1 MHz and the photocurrent of the example, light delayed by 1 $\mu$s through two reflections of $-40$ dB each adds about 0.1 to $F$ at 100 MHz and about 10 at 10 MHz. The numerical output lists the parameters of the example.

\section*{Computed values}
\begin{verbatim}
closed form vs linear noise, max diff: 6.4e-11
r=1e4, eta_i=1.0: F=0.20008, r*(F-1+eta_T)=0.0005
r=1e4, eta_i=0.9: F=0.28009, r*(F-1+eta_T)=0.1605
simulation (eta_c=0.8, nsp=1.5; statistical error about 2 %):
 r=21, regular, eta_i=1.0, m=1: F sim 0.250, formula 0.243
 r=6, regular, eta_i=0.8, m=1: F sim 0.604, formula 0.595
 r=6, Poisson, eta_i=1.0, m=1: F sim 1.400, formula 1.363
 r=3, regular, eta_i=1.0, m=2: F sim 1.645, formula 1.667
squeezed state <n>=64.3: Fano 0.3771, quadrature 0.3679
wavelength 1310 nm, photon energy 0.9464 eV
current 40 mA, threshold 2 mA, r=20
mirror loss 45 /cm, internal loss 5 /cm, group index 3.7
eta_i=0.9, mirror share=0.90, detection=0.9, eta_c=0.810
nsp=1.5, m=2, carrier lifetime N/L 1 ns
photon decay rate 4.051e+11 1/s, carriers 1.123e+07
photons in mode 5.269e+05, facet power 29.1 mW
total efficiency eta_T=0.6926, 1-eta_T=0.3074
large-r limit 1-eta_c*eta_i=0.2710
Fano factor F=0.3299 = -4.82 dB vs shot noise
photocurrent 27.70 mA
 r=3: F=1.7965, 1-eta_T=0.5140
 r=5: F=0.7637, 1-eta_T=0.4168
 r=10: F=0.4233, 1-eta_T=0.3439
 r=50: F=0.2910, 1-eta_T=0.2856
squeezing onset r=4.121, current 8.24 mA
slope efficiency per carrier 0.8100, mean 0.7695
with spontaneous emission into mode: F=0.32986 (ideal 0.32986)
gain compression eps*S=0.0263: F=0.3319
100 ohm drive at 300 K: supply Fano 0.0129, F=0.3398
junction 1.29 ohm: supply Fano 1.6e-04
series 4 ohm, 50 K/W, T0=60 K: heat 15.1 mW
warming 0.76 K, threshold 2.025 mA, F=0.3308
side mode, gain deficit 2 %: 73.5 photons, 38.6 dB below main
 both modes detected F=0.3299, main only F=1.1627
 main-only excess 0.8329, estimate 0.8303
relaxation frequency 17.10 GHz, squeezing ends at 2.35 GHz
 F at 0.1 GHz: 0.3330
 F at 1.0 GHz: 0.4495
\end{verbatim}
